# GaAs/InP Valence Offset from Iron Acceptor Levels, with Uncertainties

## Problem

Iron on the cation site of GaAs or InP is neutral as Fe\(^{3+}\) and becomes a negatively charged acceptor, Fe\(^{2+}\), when it captures an electron. The Fermi energy at which the two charge states have equal formation energy is the acceptor level \(E_{\rm Fe}\). The Langer-Heinrich rule is the empirical statement that such transition-metal levels nearly align across isovalent compounds, here two III-V hosts, when the hosts are placed on a common energy scale.

Use these rough low-temperature values. The standard deviations are assigned allowances, not a survey of data.

- GaAs: level above the valence edge \(a=0.50\pm0.03\) eV, gap \(G=1.5\pm0.02\) eV.
- InP: level above the valence edge \(h=0.78\pm0.03\) eV, level below the conduction edge \(e=0.64\pm0.03\) eV, gap \(g=1.4\pm0.02\) eV.
- Rule: misalignment of zero mean and standard deviation \(s=0.10\) eV.

Measurement errors and the misalignment are independent and normal. Offsets are GaAs minus InP, for unstrained hosts.

1. Express the valence and conduction offsets through the level energies, keeping the misalignment.
2. Show in a solvable model how hybridization with the hosts spoils perfect alignment.
3. Combine the three InP energies consistently and find their adjusted errors.
4. Find both offsets, their standard deviations and their correlation. What type of junction is implied, and with what probability?
5. Find the effect of a bias common to \(h\) and \(a\), of lattice relaxation, and of an InP gap taken at the wrong temperature.
6. Estimate the effect of growing GaAs coherently on (001) InP, and what the offset uncertainty means for a thermally activated current at 300 K.

## Solution

### 1. Offsets from the levels

Let \(\varepsilon_X\) be the true height of the level above the valence edge of host \(X\). Then \(E_v(X)=E_{\rm Fe}(X)-\varepsilon_X\). Define the misalignment

\[
\delta=E_{\rm Fe}({\rm GaAs})-E_{\rm Fe}({\rm InP}).
\]

Subtracting the two valence edges gives

\[
\Delta E_v=\varepsilon_{\rm InP}-\varepsilon_{\rm GaAs}+\delta .
\]

This identity needs no rule. The rule enters when the unknown \(\delta\) is replaced by zero. The host with the larger height then has the lower valence edge, because its edge lies further below the shared level.

The conduction edge of GaAs lies \(G-\varepsilon_{\rm GaAs}\) above its iron level, and that of InP lies \(e\) above its own. Hence, for true values,

\[
\Delta E_c=G-\varepsilon_{\rm GaAs}-e+\delta .
\]

The same \(\delta\) appears with the same sign in both offsets, so a failure of the rule moves them together.

### 2. A model of the misalignment

Represent each host by a chain of alternating anion and cation orbitals, at energies \(E_v\) and \(E_c\), with nearest-neighbour hopping \(t\). For wave number \(k\) the two sublattices are coupled by \(T_k=t(1+e^{-ik})\), so that

\[
|T_k|^2=2t^2(1+\cos k).
\]

The bands obey \((E-E_v)(E-E_c)=|T_k|^2\). The coupling vanishes at \(k=\pi\), which makes \(E_v\) and \(E_c\) the band edges.

Attach a d orbital of energy \(E_d\) to one anion by a matrix element \(V\). For simplicity the chain stays intact, whereas real iron replaces a cation; the model therefore illustrates the mechanism, not the size of the shifts. Eliminating the host amplitudes from the Schrödinger equation gives

\[
E=E_d+V^2\mathcal G(E),
\]

where \(\mathcal G\) is the host Green function on that anion. In the gap put \(u=E-E_v>0\) and \(w=E_c-E>0\). Eliminating the cation amplitude at fixed \(k\) gives

\[
\mathcal G_k=\left[u+\frac{|T_k|^2}{w}\right]^{-1}=\frac{w}{uw+|T_k|^2}.
\]

The average over \(k\) follows from \(\int_{-\pi}^{\pi}\frac{dk}{2\pi}(A+B\cos k)^{-1}=(A^2-B^2)^{-1/2}\) for \(A>|B|\). Here \(A=uw+2t^2\) and \(B=2t^2\), so \(A^2-B^2=uw(uw+4t^2)\) and

\[
\mathcal G=\frac{w}{\sqrt{uw(uw+4t^2)}}=\sqrt{\frac{w}{u(uw+4t^2)}} .
\]

This is positive: in this model the anion states push the level up, and more strongly when it lies near the valence edge. With the same \(E_d\) and \(V\) in both hosts,

\[
\delta=V^2\left[\mathcal G_A(E_A)-\mathcal G_B(E_B)\right].
\]

Only the difference of the two shifts matters. It vanishes for identical hosts, and for \(V\to0\) it vanishes as \(V^2\).

Take \(t=2.0\), \(E_d=0.45\) and \(V=0.5\) eV. Host A has its valence edge at 0 and a gap of 1.5 eV; host B has its edge at \(-0.3\) eV and a gap of 1.4 eV. The level equation gives shifts of 0.0829 eV in A and 0.0531 eV in B, so \(\delta=0.0298\) eV. Diagonalizing rings of 200 cells, each with one d orbital, gives the same levels. The heights above the valence edges are then

\[
\varepsilon_A=0.45+0.0829=0.5329,\qquad
\varepsilon_B=0.45+0.0531+0.3=0.8031\ {\rm eV}.
\]

Their difference gives an inferred offset of 0.2702 eV where the true one is 0.3000 eV. The missing 0.0298 eV is \(\delta\).

The model puts in the common bare energy by hand. It therefore does not prove the rule, and since its parameters are not those of iron, it does not fix \(s\) either. It does show that partial cancellation can leave an error smaller than either shift. This is not guaranteed: a level close to the valence edge of only one host, or a \(V\) or \(E_d\) that differs between the hosts, can leave a larger error.

### 3. Adjusting the InP energies

True values satisfy \(h+e=g\). The data miss this by

\[
r=h+e-g=0.78+0.64-1.40=0.02\ {\rm eV}.
\]

Seek corrections \(c_h,c_e,c_g\) that restore closure at the least cost \(\sum_i c_i^2/\sigma_i^2\). This is the maximum-likelihood choice for independent normal errors. The constraint is \(c_h+c_e-c_g+r=0\). With a multiplier \(\lambda\), make

\[
\tfrac12\sum_i\frac{c_i^2}{\sigma_i^2}+\lambda(c_h+c_e-c_g+r)
\]

stationary. The derivatives give \(c_h=-\lambda\sigma_h^2\), \(c_e=-\lambda\sigma_e^2\) and \(c_g=+\lambda\sigma_g^2\). Inserting these in the constraint gives \(\lambda=r/S\), with \(S=\sigma_h^2+\sigma_e^2+\sigma_g^2\). Therefore

\[
\hat h=h-\frac{r\sigma_h^2}{S},\qquad
\hat e=e-\frac{r\sigma_e^2}{S},\qquad
\hat g=g+\frac{r\sigma_g^2}{S}.
\]

With \(p=\sigma_h^2/S\), the first result reads \(\hat h=(1-p)h+p(g-e)\), a weighted mean of the direct and the indirect height. If \(\sigma_h\to\infty\), then \(p\to1\) and the indirect value is used alone. If \(\sigma_e\to\infty\), then \(p\to0\) and the direct value remains.

Here \(S=0.0009+0.0009+0.0004=0.0022\) eV\(^2\), so \(\sqrt S=0.0469\) eV and the misclosure is 0.43 standard deviations: the data are compatible. With \(p=0.4091\) and \(\sigma_g^2/S=0.1818\),

\[
\hat h=0.7718,\qquad \hat e=0.6318,\qquad \hat g=1.4036\ {\rm eV}.
\]

For the errors, let \(\eta_i\) be the error of each datum and \(q=\sigma_e^2/S\). Then

\[
\hat\eta_h=(1-p)\eta_h+p(\eta_g-\eta_e),\qquad
\hat\eta_e=(1-q)\eta_e+q(\eta_g-\eta_h).
\]

Since \(\sigma_e^2+\sigma_g^2=S-\sigma_h^2\), the variance of the first is

\[
{\rm var}\,\hat h=(1-p)^2\sigma_h^2+p^2(S-\sigma_h^2)
=\sigma_h^2-2p\sigma_h^2+p^2S
=\sigma_h^2-\frac{\sigma_h^4}{S}.
\]

The same steps give \({\rm var}\,\hat e=\sigma_e^2-\sigma_e^4/S\). The covariance is

\[
\begin{aligned}
{\rm cov}(\hat h,\hat e)&=-(1-p)q\sigma_h^2-p(1-q)\sigma_e^2+pq\sigma_g^2\\
&=-q\sigma_h^2-p\sigma_e^2+pqS=-\frac{\sigma_h^2\sigma_e^2}{S},
\end{aligned}
\]

because each of the three terms in the last line has magnitude \(\sigma_h^2\sigma_e^2/S\). It is negative since, at a nearly fixed gap, raising the level increases \(h\) and reduces \(e\). Numerically, both adjusted level energies have a standard deviation of 0.0231 eV instead of 0.03 eV, and their covariance is \(-3.68\times10^{-4}\) eV\(^2\).

### 4. Offsets and their joint uncertainty

Setting the unknown \(\delta\) to its mean, zero, gives the estimates

\[
\widehat{\Delta E_v}=\hat h-a=0.7718-0.50=0.2718\ {\rm eV},
\]

\[
\widehat{\Delta E_c}=G-a-\hat e=1.5-0.50-0.6318=0.3682\ {\rm eV}.
\]

Their errors, estimate minus truth, are

\[
\hat\eta_h-\eta_a-\delta,\qquad \eta_G-\eta_a-\hat\eta_e-\delta .
\]

Independence removes all cross terms except the one between \(\hat\eta_h\) and \(\hat\eta_e\), so

\[
\sigma_v^2={\rm var}\,\hat h+\sigma_a^2+s^2,\qquad
\sigma_c^2={\rm var}\,\hat e+\sigma_G^2+\sigma_a^2+s^2,
\]

\[
{\rm cov}(\Delta E_v,\Delta E_c)=\sigma_a^2+s^2+\frac{\sigma_h^2\sigma_e^2}{S}.
\]

The last term is positive because \(\hat\eta_e\) enters the conduction offset with a minus sign. The valence variance is

\[
\sigma_v^2=0.00053+0.00090+0.01000=0.01143\ {\rm eV}^2 ,
\]

so \(\sigma_v=0.107\) eV. Similarly \(\sigma_c=0.109\) eV. To the precision the inputs deserve,

\[
\Delta E_v=0.27\pm0.11\ {\rm eV},\qquad
\Delta E_c=0.37\pm0.11\ {\rm eV}.
\]

The rule supplies 87.5 % of the valence variance. Perfect alignment would leave 0.038 eV from the levels, while \(s=0.05\) eV would give 0.063 eV. At the adopted \(s\), better spectroscopy would hardly narrow the result; a better-founded value of \(s\) matters more.

The covariance is 0.01127 eV\(^2\) and the correlation 0.969, so the offsets must not be treated as independent. Their difference is \(G-\hat g=0.096\) eV, from which \(a\) and \(\delta\) have dropped out. Its variance is

\[
\sigma_c^2+\sigma_v^2-2\,{\rm cov}=0.01183+0.01143-0.02254=0.00072\ {\rm eV}^2,
\]

a standard deviation of 0.027 eV. Ignoring the covariance would give about 0.15 eV.

Both edges of GaAs lie above those of InP, so electrons favour InP and holes favour GaAs. The energy from the GaAs valence edge to the InP conduction edge is

\[
\hat g-\widehat{\Delta E_v}=1.4036-0.2718=1.132\ {\rm eV}.
\]

It is positive by about ten standard deviations, so the gaps overlap and the junction is staggered, or type II.

With a flat prior for the offsets, the bivariate normal law gives a probability of 0.9945 that both are positive. The main risk is a negative valence offset, since zero lies \(0.2718/0.1069=2.5\) standard deviations below the estimate. In 400,000 simulated measurement sets with the stated standard deviations, each refitted, the offset errors had spreads of 0.1068 and 0.1087 eV, and the probability came out as 0.9944. This confirms the propagation, not the choice of \(s\) or the normal shape of its distribution, on which a tail probability depends strongly.

### 5. Bias, relaxation and temperature

**Common bias.** Suppose \(h\) and \(a\) are both too large by \(b\). The misclosure rises by \(b\), so \(\hat h\) rises by \((1-p)b\), while \(a\) rises by \(b\). The offset changes by

\[
(1-p)b-b=-pb .
\]

For \(b=0.02\) eV this is \(-0.008\) eV. The bias would cancel completely if \(h\) were used alone; the adjustment leans partly on \(e\) and \(g\), which do not share it.

**Lattice relaxation.** The level is defined by relaxed charge states, but an optical transition occurs at fixed atomic positions. Exciting an electron from Fe\(^{2+}\) to the conduction band creates Fe\(^{3+}\) in the Fe\(^{2+}\) geometry. This costs \(e+d_3\), where \(d_3\) is the energy later released as Fe\(^{3+}\) relaxes. Exciting a valence electron to Fe\(^{3+}\) likewise costs \(h+d_2\), where \(d_2\) is released by Fe\(^{2+}\). For such vertical energies

\[
h_{\rm opt}+e_{\rm opt}=g+d_2+d_3 .
\]

The misclosure then contains the relaxation energies as well as noise. If \(d_2=d_3=d\), then \(d=r/2=0.010\pm0.023\) eV, which is compatible with zero. Even the central value is no sign of relaxation, because it is within the rounding of the gap: an InP gap of 1.42 eV instead of 1.40 eV would make \(r\) vanish. In this reading the height should be taken from a combination in which \(d\) cancels,

\[
\tfrac12(h_{\rm opt}-e_{\rm opt}+g)=\tfrac12(0.78-0.64+1.40)=0.770\ {\rm eV},
\]

only 0.002 eV below \(\hat h\). If \(a\) is also a vertical energy, it contains a relaxation energy of its own, and removing that would raise the offset by the same amount. The single GaAs datum cannot reveal it.

**Temperature.** Between low temperature and 300 K the InP gap shrinks by roughly 0.08 eV. Using the warm gap with the cold level energies lowers \(g\) by that amount and moves \(\hat h\), and so the valence offset, by \(-0.08\,p=-0.033\) eV. The misclosure becomes 0.10 eV, or 2.1 standard deviations, which gives some warning. With \(e\) and \(g\) alone, the full \(-0.08\) eV would enter without any warning.

### 6. Strain and device meaning

The offset above refers to unstrained hosts. GaAs has the smaller lattice constant, and growing it coherently on InP stretches it in the plane by about \(\epsilon=0.038\). Its surface is free to move along the normal, so the normal strain \(\epsilon_z\) minimizes the elastic energy density

\[
\tfrac12C_{11}(2\epsilon^2+\epsilon_z^2)+C_{12}(\epsilon^2+2\epsilon\epsilon_z).
\]

The derivative \(C_{11}\epsilon_z+2C_{12}\epsilon=0\) gives, for a rough \(C_{12}/C_{11}=0.45\),

\[
\epsilon_z=-2(0.45)(0.038)=-0.0342 .
\]

For p-like valence states with orbital angular momentum 1, the traceless strain energy is \(-3Q(L_z^2-\tfrac23)\), with \(Q=-\beta(\epsilon-\epsilon_z)\). A rough shear deformation potential \(\beta=-2.0\) eV gives \(Q=0.144\) eV. States with \(m_L=\pm1\) move by \(-Q\), and those with \(m_L=0\) by \(+2Q\).

Add the spin-orbit term \(\tfrac23\Delta\,\mathbf L\cdot\mathbf S\), with \(\Delta=0.34\) eV, and measure energies from the unstrained valence edge at \(\Delta/3\). The heavy hole \(|m_L=1,\uparrow\rangle\) moves by \(-Q=-0.144\) eV. The states \(|0,\uparrow\rangle\) and \(|1,\downarrow\rangle\) mix through

\[
\begin{pmatrix}2Q-\Delta/3&\sqrt2\,\Delta/3\\ \sqrt2\,\Delta/3&-Q-2\Delta/3\end{pmatrix}.
\]

The trace is \(Q-\Delta\) and the determinant \(-2Q^2-Q\Delta\). The upper eigenvalue, the light-hole shift, is therefore

\[
\tfrac12\left[Q-\Delta+\sqrt{\Delta^2+2Q\Delta+9Q^2}\right]=0.219\ {\rm eV}.
\]

For \(Q\ll\Delta\) it tends to \(Q\); here coupling to the split-off band makes it half as large again. The volume change adds a shift of about 0.04 eV, for a deformation potential of size 1 eV whose sign is left open. The valence offset to the strained light-hole edge is thus near \(0.27+0.22=0.49\) eV, before that shift. Strain changes the answer by twice \(\sigma_v\).

The conduction edge moves too. The volume strain is \(2\epsilon+\epsilon_z=0.042\), and a rough conduction-band deformation potential of \(-7.2\) eV lowers the GaAs edge by about 0.30 eV. The conduction offset then falls from 0.37 to about 0.07 eV, which is less than its standard deviation. The staggered alignment found for unstrained hosts is therefore not assured in a coherent junction.

In practice iron is used to make InP semi-insulating, and the level energies here are typical in size for the two hosts. Other estimates of the natural offset are roughly one to three tenths of an eV with the same sign, so the result is plausible but at the upper side. A coherent junction breaks the unstrained assumption. The 0.49 eV figure is a band-edge offset for a GaAs layer thin enough to remain coherent. At this misfit that means roughly a few nanometres or less, where confinement lowers the highest hole level below the edge by an energy of order 0.1 eV or more. The offset of the actual hole level is then clearly smaller than 0.49 eV. A thicker layer tends to relax by forming dislocations. Interface dipoles specific to the bonding or to intermixing are not computed either.

Finally, suppose a hole current is limited by a barrier equal to \(\Delta E_v\), with a fixed prefactor. At 300 K, \(k_BT=0.02585\) eV, and one standard deviation in the barrier changes the current by the factor

\[
\exp(0.1069/0.02585)\approx 60 .
\]

The inferred offset supports a staggered alignment for unstrained hosts, but it is too uncertain to predict such a current. The numerical output lists the main inputs and results, but not the rough estimates of the conduction-edge strain shift and of confinement.

## Numbers as computed

```
INPUTS (rough values; sd = assigned standard deviation)
GaAs Fe level above Ev: 0.50 eV, sd 0.03 eV
InP Fe level above Ev, h: 0.78 eV, sd 0.03 eV
InP Fe level below Ec, e: 0.64 eV, sd 0.03 eV
InP gap: 1.4 eV, sd 0.02 eV
GaAs gap: 1.5 eV, sd 0.02 eV
rule sd: 0.10 eV; smaller: 0.05 eV
MODEL CHAINS
edges: 0.0, -0.3 eV; gaps: 1.5, 1.4 eV
hopping 2.0 eV, bare level 0.45 eV, coupling 0.5 eV
hybridization shift, host A: 0.0829 eV
hybridization shift, host B: 0.0531 eV
misalignment delta: 0.0298 eV
offset true 0.3000, inferred 0.2702 eV
ADJUSTED InP ENERGIES
misclosure: 0.020 eV, sd 0.0469 eV
weight sd_h^2/S: 0.4091
weight sd_gap^2/S: 0.1818
adjusted h: 0.7718 eV, sd 0.0231 eV
adjusted e: 0.6318 eV, sd 0.0231 eV
covariance of adjusted h and e: -3.682e-04 eV^2
adjusted gap: 1.4036 eV
OFFSETS, GaAs minus InP
valence offset: 0.2718 eV
  sd from levels alone: 0.0378 eV
  total sd: 0.1069 eV; with smaller rule sd: 0.0627 eV
  rule share of variance: 87.5 %
conduction offset: 0.3682 eV, sd 0.1088 eV
covariance: 0.01127 eV^2; correlation: 0.969
interface gap: 1.132 eV
probability both offsets positive: 0.9945
  Monte Carlo value: 0.9944
  Monte Carlo sd: valence 0.1068, conduction 0.1087 eV
BIAS AND NEGLECTED EFFECTS
common bias 0.02 eV moves valence offset: -0.0082 eV
mean relaxation from closure: 0.010 eV, sd 0.023 eV
InP level free of equal relaxation: 0.770 eV
gap too small by 0.08 eV moves offset: -0.0327 eV
  misclosure then: 2.13 standard deviations
misfit: 3.8 %, C12/C11: 0.45
shear potential -2.0 eV, spin-orbit 0.34 eV
normal strain: -3.42 %
strain shear energy: 0.1444 eV
light-hole shift: 0.2190 eV
heavy-hole shift: -0.1444 eV
hydrostatic potential size 1.0 eV, shift size 0.042 eV
kT at 300 K: 0.02585 eV
current factor for one sd of valence offset: 63
```
